# Solar-to-fuel efficiency and the optimum gap with overpotential losses

## Results

A photoelectrode without external bias drives a reaction of reversible cell voltage $E_0$. The current density $J$ is positive when it drives the reaction, and the overpotentials $\eta_a,\eta_c$ are positive magnitudes. The absorber and both electrodes have equal area, and $R$ is the series resistance times that area. The operating current density $J_{op}$ is the one at which the photovoltage equals

$$V_{cell}(J)=E_0+\eta_a(J)+\eta_c(J)+JR, \tag{1}$$

and the solar-to-fuel efficiency is

$$\eta=\frac{\eta_F\,J_{op}E_0}{P_{in}}, \tag{2}$$

where $\eta_F$ is the Faradaic efficiency and $P_{in}$ the irradiance.

- **One absorber.** The best gap is $E_g=qE_0+U$, where $U$ is the total energy loss per electron. Problem 3 proves this for a fixed $U$, and Problem 4 derives $U$ for a diode with radiative emission.
- **Two absorbers in series.** For a fixed total loss $U_2$ the best gaps obey $E_t+E_b=qE_0+U_2$, and the top absorber receives half of all photons above $E_b$ (Problem 5).
- **GaInP/GaAs.** In the model of Problem 6 the tandem reaches 17.8 percent. Its gaps add up to more than the loss requires, so it has voltage to spare and lacks current.

The numbers below use water splitting with $E_0=$ 1.23 V, $P_{in}=$ 1000 W m⁻², a cell temperature $T=$ 300 K and an assumed $\eta_F=1$. The Sun is modelled as a black body of assumed temperature $T_s=$ 5800 K, diluted to the stated irradiance. Write $w=k_BT$ and $w_s=k_BT_s$.

## Problem 1. The operating point

An absorber with photocurrent density $J_{ph}$ has the photovoltage

$$V_{pv}(J)=\frac{w}{q}\ln\frac{J_{ph}-J}{J_d}, \tag{3}$$

where $J_d$ is the dark prefactor and thermal generation by the surroundings is left out. Each electrode follows the one-electron Butler–Volmer law with transfer coefficient 1/2, exchange current density $j_i$ and no concentration change. Show that

$$\eta_i(J)=\frac{2w}{q}\,\operatorname{arsinh}\frac{J}{2j_i}, \tag{4}$$

that there is one operating point with $J>0$ if $V_{pv}(0)>E_0$, and that (2) holds.

**Solution.** The Butler–Volmer law reads

$$J=j_i\left(e^{q\eta_i/2w}-e^{-q\eta_i/2w}\right)=2j_i\sinh\frac{q\eta_i}{2w},$$

and its inverse is (4).

By (4), $V_{cell}$ rises strictly with $J$ from the value $E_0$ at $J=0$. By (3), $V_{pv}$ falls strictly and tends to $-\infty$ as $J\to J_{ph}$. The difference $V_{pv}-V_{cell}$ is continuous, positive at $J=0$ and strictly decreasing, so it has one zero in $(0,J_{ph})$.

Let the reaction pass $n$ electrons per formula unit of fuel. One mole of fuel then stores the free energy $nFE_0$, with $F$ the Faraday constant, and forms at the rate $\eta_FJ_{op}/(nF)$ per area. The product $\eta_FJ_{op}E_0$ is the stored power per area, and division by $P_{in}$ gives (2).

## Problem 2. Photons above a gap

Show that the model Sun supplies the photon flux above energy $E$

$$\Phi(E)=\frac{15}{\pi^4}\frac{P_{in}}{w_s}\,G\!\left(\frac{E}{w_s}\right), \tag{5}$$

$$G(x)=-x^2\ln(1-e^{-x})+2x\,\mathrm{Li}_2(e^{-x})+2\,\mathrm{Li}_3(e^{-x}), \tag{6}$$

with the polylogarithm $\mathrm{Li}_k(y)=\sum_{n\ge1}y^n/n^k$.

**Solution.** A black body emits into a hemisphere, per area, time and photon energy, the flux $KE^2/(e^{E/w_s}-1)$ with $K=2\pi/(h^3c^2)$. Dilution by a factor $f$ gives the spectrum

$$\varphi(E)=\frac{fKE^2}{e^{E/w_s}-1},\qquad f=\frac{P_{in}}{\sigma T_s^4}, \tag{7}$$

where $\sigma$ is the Stefan–Boltzmann constant. Here $f=$ 1.56 × 10⁻⁵. Because $\int_0^\infty s^3/(e^s-1)\,ds=\pi^4/15$, the irradiance is $P_{in}=fKw_s^4\pi^4/15$.

The flux above $E$ is $fKw_s^3G(E/w_s)$ with $G(x)=\int_x^\infty s^2/(e^s-1)\,ds$. Eliminating $fK$ gives (5). For (6), expand $1/(e^s-1)=\sum_{n\ge1}e^{-ns}$ and integrate each term:

$$\int_x^\infty s^2e^{-ns}ds=e^{-nx}\left(\frac{x^2}{n}+\frac{2x}{n^2}+\frac{2}{n^3}\right).$$

The sum over $n$ is (6).

## Problem 3. The step absorber with a fixed loss

Every photon above $E_g$ yields one electron. The full photocurrent is available up to the voltage $(E_g-U_j)/q$, corner included, and no current beyond it. The overpotentials and the resistive drop together cost a fixed energy $U_l$ per electron. Show that, with $U=U_j+U_l$, the best gap and its efficiency are

$$E_g=qE_0+U,\qquad \eta=\eta_F\,\frac{15}{\pi^4}\,\frac{qE_0}{w_s}\,G\!\left(\frac{qE_0+U}{w_s}\right). \tag{8}$$

**Solution.** The load needs the voltage $E_0+U_l/q$. The absorber supplies it if $E_g-U_j\ge qE_0+U_l$, that is, if $E_g\ge qE_0+U$. For smaller gaps $J_{op}=0$. For allowed gaps $J_{op}=q\Phi(E_g)$, taken at the corner in the case of equality. Since $\Phi$ falls strictly with $E_g$, the smallest allowed gap is best. Inserting (5) in (2) gives (8).

For two assumed losses:

| $U$ (eV) | best $E_g$ (eV) | $J_{op}$ (mA cm⁻²) | $\eta$ (percent) |
|---|---|---|---|
| 0.4 | 1.63 | 23.0 | 28.2 |
| 0.8 | 2.03 | 14.2 | 17.5 |

## Problem 4. The loss of a radiating diode

The absorber now obeys (3) with $J_{ph}=q\Phi(E_g)$. A perfect rear mirror restricts emission to the front hemisphere, and Boltzmann statistics hold for it. The emission current is a fraction $Y$ of the recombination current, with $Y$ independent of gap and voltage. Show that the dark prefactor is

$$J_d(E)=\frac{qKw^3}{Y}\left(t^2+2t+2\right)e^{-t},\qquad t=\frac{E}{w}, \tag{9}$$

and that the best gap satisfies $E_g=qE_0+U$ with

$$U=q\left[\eta_a+\eta_c+J_{op}R\right]+w\ln\frac{e^{E_g/w_s}-1}{fY}. \tag{10}$$

The bracket is taken at $J_{op}$. Show also that at this gap

$$J_{op}=q\left[\Phi(E_g)-w\,\varphi(E_g)\left(1+\frac{2}{t}+\frac{2}{t^2}\right)\right],\qquad t=\frac{E_g}{w}. \tag{11}$$

**Solution.** At voltage $V$ the absorber emits the flux $KE^2e^{(qV-E)/w}$ per photon energy. Its integral from $E_g$ upward, times $q/Y$, is $J_d(E_g)e^{qV/w}$ with $J_d$ from (9).

The operating point obeys

$$J=q\Phi(E_g)-J_d(E_g)\,e^{qV_{cell}(J)/w}.$$

Differentiate with respect to $E_g$:

$$\frac{dJ}{dE_g}\left[1+J_d\,e^{qV_{cell}/w}\,\frac{q}{w}V_{cell}'(J)\right]=-q\varphi(E_g)+\frac{qK}{Y}E_g^2\,e^{(qV_{cell}-E_g)/w}.$$

The bracket is positive, so $J$ is stationary where the right side vanishes. With (7) the factor $KE_g^2$ cancels, which leaves

$$e^{(E_g-qV_{cell})/w}=\frac{e^{E_g/w_s}-1}{fY}.$$

The logarithm, together with (1), is (10). Inserting this exponential in the operating equation gives (11).

The stationary point is a maximum. The right side has the sign of

$$g(E_g)=qV_{cell}+w\ln\frac{e^{E_g/w_s}-1}{fY}-E_g.$$

At a stationary point $V_{cell}$ does not change to first order, so $g'=(w/w_s)/(1-e^{-E_g/w_s})-1$. From $e^x\ge1+x$ follows $1/(1-e^{-x})\le1+1/x$, hence $g'\le w/w_s+w/E_g-1$. For $E_g>qE_0$ and the stated temperatures this bound is negative. Every stationary point is therefore a strict maximum, and an interval of such gaps with $J_{op}>0$ contains at most one.

**Radiative limit.** Set $Y=1$ and drop the overpotentials and the resistance. Then (10) gives $U=$ 0.368 eV and $E_g=$ 1.60 eV. With (11) the efficiency is 28.4 percent.

**With a real load.** Take assumed exchange current densities of 0.001 mA cm⁻² at the anode and 1 mA cm⁻² at the cathode, an assumed $R=$ 5 Ω cm² and an assumed $Y=$ 0.01. Solving (1), (10) and (11) together gives $E_g=$ 2.38 eV, $U=$ 1.15 eV and $J_{op}=$ 8.69 mA cm⁻². The efficiency is 10.7 percent.

## Problem 5. Two absorbers in series

A top absorber of gap $E_t$ lies on a bottom absorber of gap $E_b\le E_t$. The top absorber takes a fraction $a$ of the photons above $E_t$, and its thickness sets $a$ between 0 and 1. The bottom absorber takes all remaining photons above $E_b$. Show that the best thickness gives the common photocurrent

$$J_m=q\min\left[\Phi(E_t),\tfrac12\Phi(E_b)\right]. \tag{12}$$

Let the pair be of the step kind, with a total loss $U_2$ that includes both junctions and the load and depends on neither gap. Write $S=qE_0+U_2$ and let $\Phi(S)<\Phi(0)/2$. Show that the best pair satisfies

$$E_t+E_b=S,\qquad \Phi(E_t)=\tfrac12\Phi(E_b). \tag{13}$$

**Solution.** The series current is limited by the smaller of $a\Phi(E_t)$ and $\Phi(E_b)-a\Phi(E_t)$. The two add up to $\Phi(E_b)$, so the smaller is at most $\Phi(E_b)/2$, and it is at most $\Phi(E_t)$ because $a\le1$. If $\Phi(E_t)\ge\Phi(E_b)/2$, the choice

$$a=\frac{\Phi(E_b)}{2\Phi(E_t)} \tag{14}$$

reaches the first bound. Otherwise $a=1$ reaches the second. This proves (12).

The voltages add, so the load can be driven if $E_t+E_b\ge S$. The function $\Phi(S-E)-\Phi(E)/2$ rises strictly with $E$. It is negative at $E=0$ by the premise and positive at $E=S/2$. Its one zero between them defines a pair $(E_t^*,E_b^*)$ that obeys (13).

Compare any other allowed pair. If $E_b\ge E_b^*$, then $J_m\le q\Phi(E_b)/2\le q\Phi(E_b^*)/2$. If $E_b<E_b^*$, then $E_t>E_t^*$ and $J_m\le q\Phi(E_t)<q\Phi(E_t^*)$. Both bounds equal the current of the starred pair, so no allowed pair gives more.

## Problem 6. The GaInP/GaAs tandem photoelectrode

The bottom absorber is GaAs with a gap of 1.42 eV (300 K; compiled value listed by Wing 2021). The GaInP top absorber has an assumed gap of 1.85 eV. Both junctions follow (3) with the prefactor (9) at their own gap. The value of $Y$ and the load are those of Problem 4, and light emitted by one junction is not used by the other. Show that the model reaches $\eta=$ 17.8 percent, and find the better pair of gaps that (13) suggests.

**Solution.**

*Photocurrent.* In this model $\Phi(E_t)$ exceeds $\Phi(E_b)/2$. By (14) the top absorber should take the fraction $a=$ 0.816 of the photons above its gap. Then (12) gives $J_m=$ 14.5 mA cm⁻².

*Operating point.* Write $J=J_m(1-e^{-z})$. The sum of the two photovoltages equals the load voltage when

$$\frac{w}{q}\left[\ln\frac{J_m}{J_d(E_t)}+\ln\frac{J_m}{J_d(E_b)}-2z\right]=V_{cell}(J). \tag{15}$$

The left side falls and the right side rises with $z$, so the root is unique. It is $z=$ 9.95, and the current falls short of $J_m$ by the fraction $e^{-z}=$ 4.79 × 10⁻⁵. The load voltage consists of:

| Part | Voltage (V) |
|---|---|
| $E_0$ | 1.23 |
| $\eta_a$ | 0.495 |
| $\eta_c$ | 0.138 |
| $J_{op}R$ | 0.0724 |
| $V_{cell}$ | 1.94 |

Equation (2) then gives $\eta=$ 17.8 percent. This is more than the 10.7 percent of the best single absorber with the same load and the same $Y$.

*Gap sum.* To compare with (13), assign each junction the loss it has when a chosen fraction $\delta=$ 0.02 of the photocurrent is given up. With $J_\delta=(1-\delta)J_m$,

$$U_2=E_t+E_b-w\left[\ln\frac{\delta J_m}{J_d(E_t)}+\ln\frac{\delta J_m}{J_d(E_b)}\right]+q\left[V_{cell}(J_\delta)-E_0\right]. \tag{16}$$

This gives $U_2=$ 1.72 eV and a required gap sum $S=$ 2.95 eV. The tandem has $E_t+E_b=$ 3.27 eV, a surplus of 0.315 eV. At $J_\delta$ the photovoltage thus exceeds the load voltage, so the crossing lies at a current above $J_\delta$.

*Better pair.* Keep $U_2$ fixed and solve (13). The result is $E_b=$ 1.16 eV and $E_t=$ 1.80 eV, with $a=1$. The bottom gap lies below that of GaAs, so more photons are shared between the junctions. Solving (15) afresh for these gaps, with their own dark prefactors and load voltage, gives $J_{op}=$ 18.3 mA cm⁻² and an efficiency of 22.5 percent. In this model the surplus voltage of GaInP/GaAs is therefore worth exchanging for current through smaller gaps.